\section{Fermi-level effect on the solubility of charged dopants}

A charged dopant exchanges electrons with the crystal as it enters, so its solubility depends on the Fermi level. This section derives that dependence, adds the charge neutrality that fixes the Fermi level, and applies the result to interstitial Cu$^+$ in p$^+$ silicon.

\subsection{Premises and conventions}

The derivation uses the following premises.

\begin{enumerate}
\item The crystal is in equilibrium at temperature $T$ and fixed pressure. It offers $N_s$ equivalent sites per unit volume to the dopant X, and each site holds at most one atom.
\item Dopants do not interact, form no pairs with other impurities, and occupy a small fraction of the sites.
\item A second phase, or another reservoir of neutral atoms, fixes the chemical potential $\mu_X$ of X. The solubility is the concentration at this $\mu_X$.
\item Electrons have the chemical potential $E_F$. When the doping changes, the band edges and the dopant levels keep their separations, and the free energy of a site holding a neutral dopant, relative to the empty site, keeps its value.
\item Conduction electrons obey Boltzmann statistics. Holes do so in the intrinsic crystal, and their statistics in doped material are stated where they enter.
\end{enumerate}

The charge of X$^q$ is $qe$ with $e>0$, so $q=+1$ denotes a singly ionized donor. Square brackets denote concentrations, and $k$ is the Boltzmann constant. The intrinsic level $E_i$ is the Fermi level at which the electron concentration $n$ and the hole concentration $p$ both equal $n_i$. A subscript $i$ on a dopant concentration means its value at $E_F=E_i$ and at the same $T$ and $\mu_X$.

\subsection{Occupation of one site}

Let $F_q$ be the free energy of a site holding X$^q$ relative to the empty site. It includes the vibrational part but not the electronic degeneracy, which is counted by the factor $g_q$. Degeneracies are counted relative to the empty site, whose statistical weight is 1.

Compared with a neutral atom, X$^q$ has $q$ fewer electrons. The site therefore holds one atom and $-q$ extra electrons, and its grand-canonical weight is
\begin{equation}
w_q=g_q\exp\left[-\frac{F_q-\mu_X-(-q)E_F}{kT}\right]
=g_q\exp\left[-\frac{F_q-\mu_X+qE_F}{kT}\right].
\label{eq:weight}
\end{equation}
The probability of finding X$^q$ on the site is $w_q/(1+\sum_{q'}w_{q'})$. At small occupation the denominator is replaced by 1, which gives
\begin{equation}
[\mathrm X^q]=N_s\,w_q .
\label{eq:dilute}
\end{equation}

The energy $F_q$ depends on the zero of the electrostatic potential. A uniform potential $\varphi$ adds $qe\varphi$ to the energy of the ion and $-e\varphi$ to every electron level, including $E_i$. The sum
\begin{equation}
A_q=F_q+qE_i
\label{eq:A}
\end{equation}
is therefore unchanged by $\varphi$. For the neutral dopant $A_0=F_0$, and the difference $A_q-A_0$ is fixed by the separations of the dopant levels from $E_i$. By the fourth premise every $A_q$ is therefore also unchanged by doping. Inserting $F_q=A_q-qE_i$ into Eqs.~\eqref{eq:weight} and \eqref{eq:dilute} yields
\begin{equation}
[\mathrm X^q]=N_s g_q\exp\left[-\frac{A_q-\mu_X+q(E_F-E_i)}{kT}\right].
\label{eq:conc}
\end{equation}

\subsection{Dependence on the Fermi level}

At $E_F=E_i$ the last term in the exponent vanishes. Dividing Eq.~\eqref{eq:conc} by its intrinsic value cancels $N_s$, $g_q$, $A_q$ and $\mu_X$:
\begin{equation}
[\mathrm X^q]=[\mathrm X^q]_i\exp\left[-\frac{q(E_F-E_i)}{kT}\right].
\label{eq:fermi}
\end{equation}

With $N_c$ the effective density of states of the conduction band and $E_c$ its edge, Boltzmann statistics give $n=N_c\exp[(E_F-E_c)/kT]$. The same expression at $E_F=E_i$ equals $n_i$. Their ratio is
\begin{equation}
\frac{n}{n_i}=\exp\left(\frac{E_F-E_i}{kT}\right),
\label{eq:n}
\end{equation}
and Eq.~\eqref{eq:fermi} becomes
\begin{equation}
[\mathrm X^q]=[\mathrm X^q]_i\left(\frac{n_i}{n}\right)^q .
\label{eq:power}
\end{equation}
For $q=0$ the concentration is independent of $E_F$. Lowering $E_F$ raises the solubility of a positive dopant and reduces that of a negative one.

The same relation governs the distribution of a dopant between two differently doped regions of one crystal. In equilibrium they share $\mu_X$, so division of Eq.~\eqref{eq:power} for region 1 by that for region 2 gives
\begin{equation}
\frac{[\mathrm X^q]_1}{[\mathrm X^q]_2}=\left(\frac{n_2}{n_1}\right)^q .
\label{eq:regions}
\end{equation}
A donor with $q=1$ is therefore more concentrated in the region with fewer electrons.

\subsection{Total solubility of a single donor}

Let a donor D have the charge states 0 and $+1$. Equations~\eqref{eq:weight} and \eqref{eq:dilute} give
\begin{equation}
\frac{[\mathrm D^+]}{[\mathrm D^0]}
=\frac{g_+}{g_0}\exp\left[-\frac{F_+-F_0+E_F}{kT}\right].
\end{equation}
Define the donor level and the degeneracy ratio by
\begin{equation}
E_D=F_0-F_+,\qquad g=\frac{g_0}{g_+}.
\label{eq:level}
\end{equation}
Adding both charge states then gives the total solubility
\begin{equation}
C_{\rm tot}=[\mathrm D^0]+[\mathrm D^+]
=[\mathrm D^0]\left[1+\frac1g\exp\left(\frac{E_D-E_F}{kT}\right)\right].
\label{eq:total}
\end{equation}
If D$^+$ has a closed shell and D$^0$ adds one electron of either spin in a single orbital, then $g_+=1$, $g_0=2$ and $g=2$.

The prefactor $[\mathrm D^0]$ does not vary with $E_F$. It follows from the intrinsic concentration of the ion by setting $E_F=E_i$ in the ratio of the two charge states:
\begin{equation}
[\mathrm D^0]=g\,[\mathrm D^+]_i\exp\left(-\frac{E_D-E_i}{kT}\right).
\label{eq:neutral}
\end{equation}

The slope of the total gives the mean charge of the dissolved dopant. For any set of charge states, Eq.~\eqref{eq:fermi} gives $d[\mathrm X^q]/dE_F=-q[\mathrm X^q]/kT$. Summation over $q$ and division by the total yield
\begin{equation}
\frac{d\ln C_{\rm tot}}{dE_F}=-\frac{\langle q\rangle}{kT},\qquad
\langle q\rangle=\frac{\sum_q q[\mathrm X^q]}{\sum_q[\mathrm X^q]} .
\label{eq:slope}
\end{equation}
For the single donor, $\langle q\rangle$ is the ionized fraction. The total is thus flat in $E_F$ when the donor is neutral and varies as $\exp(-E_F/kT)$ when it is ionized.

\subsection{Charge neutrality with nondegenerate holes}

The Fermi level is itself affected by the dissolved donor. Consider a uniform, neutral region containing a fixed concentration $N_A$ of ionized acceptors. Write
\begin{equation}
u=\frac{n_i}{n}=\exp\left(\frac{E_i-E_F}{kT}\right),\qquad C_i=[\mathrm D^+]_i,
\end{equation}
so that $n=n_i/u$ and $[\mathrm D^+]=C_iu$. Neutrality requires
\begin{equation}
p+C_iu=N_A+\frac{n_i}{u}.
\label{eq:neutrality}
\end{equation}

If the holes obey Boltzmann statistics, $p=n_iu$. Multiplication of Eq.~\eqref{eq:neutrality} by $u$ then leads to
\begin{equation}
(n_i+C_i)u^2-N_Au-n_i=0 .
\end{equation}
The product of the two roots is $-n_i/(n_i+C_i)$, which is negative, so there is one positive root:
\begin{equation}
u_B=\frac{N_A+\sqrt{N_A^2+4n_i(n_i+C_i)}}{2(n_i+C_i)} .
\label{eq:uB}
\end{equation}
The subscript $B$ marks Boltzmann statistics for the holes. Without acceptors this reduces to
\begin{equation}
u_0=\sqrt{\frac{n_i}{n_i+C_i}} .
\label{eq:u0}
\end{equation}
Since $u_0<1$, the donor raises $E_F$ above $E_i$ in the otherwise undoped crystal and lowers its own charged solubility from $C_i$ to $C_iu_0$.

Dividing Eq.~\eqref{eq:uB} by Eq.~\eqref{eq:u0} and using $\operatorname{arsinh}s=\ln(s+\sqrt{s^2+1})$ gives the compact form
\begin{equation}
u_B=u_0\exp(\operatorname{arsinh}s),\qquad
s=\frac{N_A}{2\sqrt{n_i(n_i+C_i)}} .
\label{eq:asinh}
\end{equation}
The solubility of D$^+$ therefore grows steadily with $N_A$. As $N_A$ increases within this model, Eq.~\eqref{eq:uB} tends to $u_B=N_A/(n_i+C_i)$, and
\begin{equation}
\frac{[\mathrm D^+]}{N_A}\longrightarrow\frac{C_i}{n_i+C_i}.
\label{eq:limit}
\end{equation}
This limiting ratio is below 1: the dissolved donor compensates a fixed fraction of the acceptors, and the remaining negative charge is balanced by holes.

\subsection{Degenerate holes in p$^+$ material}

For a parabolic valence band with edge $E_v$ and effective density of states $N_v$, Fermi--Dirac statistics give
\begin{equation}
p=N_v\mathcal F_{1/2}(\eta),\qquad
\mathcal F_{1/2}(\eta)=\frac{2}{\sqrt\pi}\int_0^\infty\frac{\sqrt y\,dy}{1+e^{y-\eta}},\qquad
\eta=\frac{E_v-E_F}{kT}.
\label{eq:fd}
\end{equation}
In the intrinsic crystal the holes are nondegenerate, so $n_i=N_v\exp[(E_v-E_i)/kT]$. Multiplication by $u$ gives
\begin{equation}
n_iu=N_ve^\eta .
\label{eq:ueta}
\end{equation}
Equation~\eqref{eq:neutrality} now reads
\begin{equation}
N_v\mathcal F_{1/2}(\eta)+\frac{C_iN_v}{n_i}e^\eta
=N_A+\frac{n_i^2}{N_v}e^{-\eta}.
\label{eq:fdneutral}
\end{equation}
The left side increases from zero without bound as $\eta$ runs from $-\infty$ to $\infty$, while the right side decreases from infinity to $N_A$. There is therefore one solution.

Its position relative to $u_B$ follows from an inequality. Dropping the 1 in the denominator of Eq.~\eqref{eq:fd} increases the integrand, so
\begin{equation}
\mathcal F_{1/2}(\eta)<\frac{2e^\eta}{\sqrt\pi}\int_0^\infty\sqrt y\,e^{-y}\,dy=e^\eta .
\label{eq:ineq}
\end{equation}
Hence $p<n_iu$. At $u=u_B$ the left side of Eq.~\eqref{eq:neutrality} is then smaller than the right side, and $u$ must exceed $u_B$ to restore neutrality. Hole degeneracy raises the solubility of the positive donor at given $N_A$. The inequality also gives $n_i/n=u>p/n_i$, so the factor in Eq.~\eqref{eq:power} must be evaluated with $n$, or with $E_F$, and not with $p/n_i$.

\subsection{Illustration: interstitial Cu$^+$ in p$^+$ silicon}

Take a model p$^+$ silicon crystal at 900 K with $N_A=$ 10²⁰ cm$^{-3}$ ionized acceptors, in equilibrium with a copper reservoir. Interstitial copper is treated as a single donor with $g=2$. The following parameters are assumed: $n_i=$ 4 × 10¹⁷ cm$^{-3}$, $N_v=$ 1.5 × 10²⁰ cm$^{-3}$, an intrinsic ion concentration $C_i=$ 2 × 10¹⁵ cm$^{-3}$, and a donor level with $E_D-E_i=$ 0.3 eV. The results belong to this model.

The numerical solution of Eq.~\eqref{eq:fdneutral} is $\eta=$ −0.180. Equation~\eqref{eq:ueta} then gives
\[
u=\frac{N_ve^\eta}{n_i},
\]
with the value 313. The Fermi level lies $kT\ln u=$ 0.446 eV below $E_i$. The charged solubility is
\[
[\mathrm{Cu}^+]=C_iu,
\]
or 6.27 × 10¹⁷ cm$^{-3}$. The hole concentration is 9.94 × 10¹⁹ cm$^{-3}$, and the copper ions compensate 0.627 percent of the acceptors.

Equation~\eqref{eq:neutral} gives a neutral concentration of 8.36 × 10¹³ cm$^{-3}$, which is the same in doped and undoped material. The total from Eq.~\eqref{eq:total} is 6.27 × 10¹⁷ cm$^{-3}$. For the crystal without acceptors, Eq.~\eqref{eq:u0} leads to a total of
\[
[\mathrm{Cu}^0]+C_iu_0,
\]
or 2.08 × 10¹⁵ cm$^{-3}$. The acceptors thus raise the total copper solubility by a factor of 302.

With Boltzmann statistics for the holes, Eq.~\eqref{eq:uB} would give $u_B=$ 249 and a charged solubility of 4.98 × 10¹⁷ cm$^{-3}$. The larger value found with Fermi--Dirac statistics agrees with the direction derived from Eq.~\eqref{eq:ineq}.